**Inverting the transmission of a polished silicon wafer**

The program tests the incoherent transmission $T=(1-R)^2x/(1-R^2x^2)$, with $x=e^{-\alpha d}$, and its inverse for the absorption coefficient $\alpha$. Here $R$ is the intensity reflectance of one face and $d$ is the thickness. It asserts that the inverse agrees with a bounce-by-bounce energy account and a numerical root search. It also asserts that coherent fields, solved from the boundary conditions and averaged over one fringe, reproduce the incoherent formula. Further assertions cover the fringe extremes, the sensitivity to the reading and the threshold below which the first-pass estimate is negative. For a 500 µm wafer with $n=3.53$ and an assumed reading $T=0.505$, the output gives $\alpha=0.627\ \mathrm{cm^{-1}}$, while the first-pass formula gives $-1.29\ \mathrm{cm^{-1}}$. The output also sizes errors from the inputs, leftover fringes and a native oxide, and estimates free-carrier absorption and the effect of temperature.

## Check in Python

```python
"""
Result under test: a wafer polished on both faces, with face reflectance R,
thickness d and absorption coefficient alpha, transmits (interference averaged)
    T = (1-R)^2 x / (1 - R^2 x^2),   x = exp(-alpha d).
Its inverse is
    alpha = ln{[(1-R)^2 + sqrt((1-R)^4 + 4 R^2 T^2)] / (2T)} / d.
The one-pass estimate ln[(1-R)^2/T]/d is negative exactly when
    alpha d < ln{[1 + sqrt(1 + 4 R^2)]/2}.
Lengths are in cm and alpha in 1/cm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def face_reflectance(n):
    return ((n - 1) / (n + 1))**2


def transmission(alpha, R, d):
    x = np.exp(-alpha * d)
    return (1 - R)**2 * x / (1 - R**2 * x**2)


def invert(T, R, d):
    b = (1 - R)**2
    return np.log((b + np.sqrt(b**2 + 4 * R**2 * T**2)) / (2 * T)) / d


def one_pass(T, R, d):
    return np.log((1 - R)**2 / T) / d


def bounce_account(alpha, R, d):
    """Follow the energy crossing by crossing: transmitted, reflected, absorbed."""
    transmitted, reflected, absorbed = 0.0, R, 0.0
    inside = 1 - R
    survive = np.exp(-alpha * d)
    for crossing in range(80):
        absorbed += inside * (1 - survive)
        inside *= survive
        if crossing % 2 == 0:
            transmitted += inside * (1 - R)
        else:
            reflected += inside * (1 - R)
        inside *= R
    return transmitted, reflected, absorbed


def coherent_transmission(alpha, n, d, wavelength):
    """Solve the field matching conditions at both faces of a coherent slab."""
    d, wavelength = np.broadcast_arrays(d, wavelength)
    k0 = 2 * np.pi / wavelength
    index = n + 1j * alpha / (2 * k0)
    phase = np.exp(1j * index * k0 * d)
    # unknowns: reflected, forward inside, backward inside, transmitted
    M = np.zeros(d.shape + (4, 4), complex)
    rhs = np.zeros(d.shape + (4, 1), complex)
    M[..., 0, 0], M[..., 0, 1], M[..., 0, 2] = -1, 1, 1
    M[..., 1, 0], M[..., 1, 1], M[..., 1, 2] = 1, index, -index
    M[..., 2, 1], M[..., 2, 2], M[..., 2, 3] = phase, 1 / phase, -1
    M[..., 3, 1], M[..., 3, 2] = index * phase, -index / phase
    M[..., 3, 3] = -1
    rhs[..., 0, 0] = 1
    rhs[..., 1, 0] = 1
    return np.abs(np.linalg.solve(M, rhs)[..., 3, 0])**2


# Example: rough typical silicon wafer and an assumed photometer reading
n_si = 3.53
d = 0.05
lam_nm = 1150.0
lam = lam_nm * 1e-7
T_read = 0.505
R = face_reflectance(n_si)
alpha = invert(T_read, R, d)
alpha_one = one_pass(T_read, R, d)
x = np.exp(-alpha * d)

# Inversion against a root search on the energy account
alpha_root = brentq(lambda a: bounce_account(a, R, d)[0] - T_read, 0, 100,
                    xtol=1e-13)
assert abs(alpha - alpha_root) < 1e-9
for R_test in (0.05, 0.31, 0.6):
    for a_test in (0.0, 0.5, 5.0, 60.0):
        t, r, a = bounce_account(a_test, R_test, d)
        assert abs(t + r + a - 1) < 1e-12
        assert abs(t - transmission(a_test, R_test, d)) < 1e-12
        assert abs(invert(t, R_test, d) - a_test) < 1e-8
        shift = np.log(1 - R_test**2 * np.exp(-2 * a_test * d)) / d
        assert abs(one_pass(t, R_test, d) - a_test - shift) < 1e-8

# Transparent limit and width of the misleading window
T_clear = bounce_account(0.0, R, d)[0]
assert abs(T_clear - (1 - R) / (1 + R)) < 1e-12
window = T_clear - (1 - R)**2
assert abs(window - R**2 * (1 - R) / (1 + R)) < 1e-12

# Sign change of the one-pass estimate, found from the energy account
alpha_crit = np.log((1 + np.sqrt(1 + 4 * R**2)) / 2) / d
crit_root = brentq(lambda a: one_pass(bounce_account(a, R, d)[0], R, d),
                   0, 100, xtol=1e-13)
assert abs(alpha_crit - crit_root) < 1e-9
assert alpha_one < 0 < alpha < alpha_crit

# Sensitivity of alpha to the reading, from finite differences
step = 1e-4
slope_num = (np.log(bounce_account(alpha + step, R, d)[0])
             - np.log(bounce_account(alpha - step, R, d)[0])) / (2 * step)
slope = -d * (1 + R**2 * x**2) / (1 - R**2 * x**2)
assert abs(slope_num / slope - 1) < 1e-6

# Coherent fields averaged over one fringe, scanned by a tiny thickness change
# (tolerance: absorption changes slightly along the thickness scan)
offsets = ((np.arange(400) + 0.5) / 400 - 0.5) * lam / (2 * n_si)
for a_test in (alpha, 20.0):
    fringe = coherent_transmission(a_test, n_si, d + offsets, lam)
    assert abs(fringe.mean() / transmission(a_test, R, d) - 1) < 1e-4
    xt = np.exp(-a_test * d)
    low = (1 - R)**2 * xt / (1 + R * xt)**2
    high = (1 - R)**2 * xt / (1 - R * xt)**2
    assert abs(fringe.min() / low - 1) < 1e-3
    assert abs(fringe.max() / high - 1) < 1e-3
fringe = coherent_transmission(alpha, n_si, d + offsets, lam)

# Fringes left by a triangular slit; its centre is scanned over one fringe
slit_nm = 2.0
period_nm = lam_nm**2 / (2 * n_si * d * 1e7)
detune = np.linspace(-slit_nm, slit_nm, 801)
weight = 1 - np.abs(detune) / slit_nm
weight /= weight.sum()
centres = lam_nm + np.linspace(0, period_nm, 24, endpoint=False)
grid = (centres[:, None] + detune[None, :]) * 1e-7
T_slit = coherent_transmission(alpha, n_si, d, grid) @ weight
slit_error = np.max(np.abs(invert(T_slit, R, d) - alpha))
assert np.max(np.abs(T_slit / T_read - 1)) < 0.01

# Reading, index and thickness errors
dT, dn, dd = 0.002, 0.01, 0.0005
err_T = max(abs(invert(T_read + s * dT, R, d) - alpha) for s in (-1, 1))
err_n = max(abs(invert(T_read, face_reflectance(n_si + s * dn), d) - alpha)
            for s in (-1, 1))
err_d = max(abs(invert(T_read, R, d + s * dd) - alpha) for s in (-1, 1))
one_worst = one_pass(T_read - dT, face_reflectance(n_si - dn), d)
assert one_worst < 0

# Native oxide on both faces
n_ox, oxide_nm = 1.45, 2.0
r_air = (1 - n_ox) / (1 + n_ox)
r_si = (n_ox - n_si) / (n_ox + n_si)
turn = np.exp(4j * np.pi * n_ox * oxide_nm / lam_nm)
R_ox = abs((r_air + r_si * turn) / (1 + r_air * r_si * turn))**2
err_ox = abs(invert(T_read, R_ox, d) - alpha)

# Free carriers: Drude permittivity with rough electron mass and mobility
carriers_cm3, mass_ratio, mobility_cm2 = 1e15, 0.27, 1300.0
mass = mass_ratio * const.m_e
omega = 2 * np.pi * const.c / (lam_nm * 1e-9)
tau = mobility_cm2 * 1e-4 * mass / const.e
plasma2 = carriers_cm3 * 1e6 * const.e**2 / (const.epsilon_0 * mass)
eps = n_si**2 - plasma2 / (omega**2 + 1j * omega / tau)
alpha_free = 2 * omega / const.c * np.sqrt(eps).imag / 100

# One kelvin: one-phonon absorption with rough gap, phonon and gap slope
photon = const.h * const.c / (lam_nm * 1e-9) / const.e
gap, phonon, gap_slope, T0 = 1.12, 0.058, -0.00025, 300.0
kB = const.k / const.e


def phonon_assisted(temp):
    occupation = 1 / np.expm1(phonon / (kB * temp))
    excess = photon - (gap + gap_slope * (temp - T0)) + phonon
    return occupation * excess**2


assert gap - phonon < photon < gap
per_kelvin = (phonon_assisted(T0 + 0.5) - phonon_assisted(T0 - 0.5)) \
    / phonon_assisted(T0)

print(f"wafer thickness = {d*1e4:.0f} um")
print(f"wavelength = {lam_nm:.0f} nm")
print(f"photon energy = {photon:.4f} eV")
print(f"refractive index (rough) = {n_si:.2f}")
print(f"assumed reading T = {T_read:.3f}")
print(f"face reflectance R = {R:.5f}")
print(f"(1-R)^2 = {(1-R)**2:.5f}")
print(f"transparent limit of T = {T_clear:.5f}")
print(f"width of misleading window in T = {window:.5f}")
print(f"x = exp(-alpha d) = {x:.5f}")
print(f"alpha d = {alpha*d:.5f}")
print(f"alpha, all passes = {alpha:.4f} 1/cm")
print(f"absorption length = {10/alpha:.2f} mm")
print(f"alpha, first pass only = {alpha_one:.4f} 1/cm")
print(f"first-exit part of T = {(1-R)**2*x:.5f}")
print(f"later-exit part of T = {T_read-(1-R)**2*x:.5f}")
print(f"round-trip factor R^2 x^2 = {R**2*x**2:.5f}")
print(f"threshold alpha d = {alpha_crit*d:.5f}")
print(f"threshold alpha = {alpha_crit:.4f} 1/cm")
print(f"one-pass value at alpha=0: {one_pass(T_clear, R, d):.4f} 1/cm")
print("true alpha (1/cm), T, one-pass alpha (1/cm):")
for a_true in (0.3, 1.0, 3.0, 10.0, 30.0):
    t = bounce_account(a_true, R, d)[0]
    print(f"  {a_true:5.1f}  {t:.5f}  {one_pass(t, R, d):8.4f}")
print(f"single-wavelength T, lowest = {fringe.min():.4f}")
print(f"single-wavelength T, highest = {fringe.max():.4f}")
print(f"fringe period, constant n = {period_nm:.4f} nm")
print(f"slit full width at half maximum = {slit_nm:.1f} nm")
print(f"alpha error, leftover fringes, constant n = {slit_error:.4f} 1/cm")
print(f"alpha error, T off by {dT:.3f} = {err_T:.4f} 1/cm")
print(f"alpha error, n off by {dn:.2f} = {err_n:.4f} 1/cm")
print(f"alpha error, d off by {dd*1e4:.0f} um = {err_d:.4f} 1/cm")
print(f"one-pass alpha with T and n both lowered = {one_worst:.4f} 1/cm")
print(f"alpha error, {oxide_nm:.0f} nm oxide = {err_ox:.5f} 1/cm")
print(f"carrier density = {carriers_cm3:.0e} 1/cm^3")
print(f"carrier mass (rough) = {mass_ratio:.2f} electron masses")
print(f"carrier mobility (rough) = {mobility_cm2:.0f} cm^2/Vs")
print(f"free-carrier alpha, Drude = {alpha_free:.1e} 1/cm")
print(f"gap (rough) = {gap:.2f} eV, phonon (rough) = {phonon*1e3:.0f} meV")
print(f"gap slope (rough) = {gap_slope*1e3:.2f} meV/K at {T0:.0f} K")
print(f"energy above phonon threshold = {(photon-gap+phonon)*1e3:.1f} meV")
print(f"relative alpha change, rough model = {100*per_kelvin:.1f} %/K")
print(f"alpha change for 1 K, rough model = {alpha*per_kelvin:.3f} 1/cm")
print("tests ok")
```

Running it gives:

```
wafer thickness = 500 um
wavelength = 1150 nm
photon energy = 1.0781 eV
refractive index (rough) = 3.53
assumed reading T = 0.505
face reflectance R = 0.31192
(1-R)^2 = 0.47345
transparent limit of T = 0.52448
width of misleading window in T = 0.05103
x = exp(-alpha d) = 0.96916
alpha d = 0.03133
alpha, all passes = 0.6266 1/cm
absorption length = 15.96 mm
alpha, first pass only = -1.2901 1/cm
first-exit part of T = 0.45885
later-exit part of T = 0.04615
round-trip factor R^2 x^2 = 0.09139
threshold alpha d = 0.08555
threshold alpha = 1.7110 1/cm
one-pass value at alpha=0: -2.0472 1/cm
true alpha (1/cm), T, one-pass alpha (1/cm):
    0.3  0.51503   -1.6836
    1.0  0.49384   -0.8431
    3.0  0.43916    1.5039
   10.0  0.29782    9.2710
   30.0  0.10616   29.9029
single-wavelength T, lowest = 0.2706
single-wavelength T, highest = 0.9426
fringe period, constant n = 0.3746 nm
slit full width at half maximum = 2.0 nm
alpha error, leftover fringes, constant n = 0.0290 1/cm
alpha error, T off by 0.002 = 0.0661 1/cm
alpha error, n off by 0.01 = 0.0411 1/cm
alpha error, d off by 5 um = 0.0063 1/cm
one-pass alpha with T and n both lowered = -1.1474 1/cm
alpha error, 2 nm oxide = 0.00172 1/cm
carrier density = 1e+15 1/cm^3
carrier mass (rough) = 0.27 electron masses
carrier mobility (rough) = 1300 cm^2/Vs
free-carrier alpha, Drude = 2.1e-04 1/cm
gap (rough) = 1.12 eV, phonon (rough) = 58 meV
gap slope (rough) = -0.25 meV/K at 300 K
energy above phonon threshold = 16.1 meV
relative alpha change, rough model = 3.9 %/K
alpha change for 1 K, rough model = 0.025 1/cm
tests ok
```
